\section*{Goos–Hänchen Shift, Reflection Delay and Group Velocity in a Slab Waveguide}

\section{Definitions and conventions}

A slab of thickness $d$ and refractive index $n_1$ fills $0<x<d$. The medium below it has index $n_2$, the medium above it $n_3$. All three are lossless, isotropic and nonmagnetic, and their indices may depend on the frequency $\omega$. Nothing depends on $y$. Atomic units are used in the algebra, so that $\hbar=1$ and $\omega$ is also the photon energy; $c$ is the speed of light. Fields vary as $e^{i(\beta z-\omega t)}$, with $z$ along the guide. Define
\begin{equation}
k_j=\frac{n_j\omega}{c},\qquad \kappa^2=k_1^2-\beta^2,\qquad \gamma_j^2=\beta^2-k_j^2\quad(j=2,3).
\end{equation}
A guided mode has $k_2,k_3<\beta<k_1$, so $\kappa$ and $\gamma_j$ are real and are taken positive. In the core the mode consists of two plane waves at an angle $\theta$ to the interface normal,
\begin{equation}
\beta=k_1\sin\theta,\qquad \kappa=k_1\cos\theta .
\end{equation}
The group index of medium $j$ is $N_j=d(\omega n_j)/d\omega$, and a packet in the bulk core medium moves at $c/N_1$. Differentiating the definitions of $\kappa^2$ and $\gamma_j^2$ gives four derivatives used throughout:
\begin{equation}
\frac{\partial\kappa}{\partial\beta}=-\frac{\beta}{\kappa},\quad
\frac{\partial\gamma_j}{\partial\beta}=\frac{\beta}{\gamma_j},\quad
\frac{\partial\kappa}{\partial\omega}=\frac{n_1N_1\omega}{c^2\kappa},\quad
\frac{\partial\gamma_j}{\partial\omega}=-\frac{n_jN_j\omega}{c^2\gamma_j}.
\label{eq:der}
\end{equation}
For the third, $2\kappa\,\partial\kappa/\partial\omega=2(n_1\omega/c)\,d(n_1\omega/c)/d\omega=2n_1N_1\omega/c^2$; the fourth is similar, with the opposite sign.

A ray that zigzags at speed $c/N_1$ advances along the guide at $(c/N_1)\sin\theta$. In general this is not the modal group velocity $d\omega/d\beta$. The two descriptions agree once each total reflection is given both a displacement $z_j$ along the interface and a delay $\tau_j$:
\begin{equation}
\frac{d\omega}{d\beta}=\frac{2d\tan\theta+z_2+z_3}{\dfrac{2dN_1}{c\cos\theta}+\tau_2+\tau_3}.
\label{eq:main}
\end{equation}

\section{First derivation: the zigzag packet}

\subsection{Reflection phase}

Let $s$ be the distance from an interface, positive in the cladding. For TE polarization the field $E_y$ is $e^{i\kappa s}+re^{-i\kappa s}$ in the core and $Te^{-\gamma_js}$ in the cladding. Continuity of $E_y$ and of its normal derivative gives
\begin{equation}
1+r=T,\qquad i\kappa(1-r)=-\gamma_jT .
\end{equation}
Eliminating $T$ gives $i\kappa+\gamma_j=r(i\kappa-\gamma_j)$, and therefore
\begin{equation}
r_j=\frac{\kappa-i\gamma_j}{\kappa+i\gamma_j}=e^{i\phi_j},\qquad \phi_j=-2\arctan\frac{\gamma_j}{\kappa}\quad\text{(TE)}.
\end{equation}
For TM polarization $H_y$ and $n^{-2}\partial_sH_y$ are continuous. This replaces $\kappa$ by $\kappa/n_1^2$ and $\gamma_j$ by $\gamma_j/n_j^2$ in $r_j$, so
\begin{equation}
\phi_j=-2\arctan\frac{\rho_j\gamma_j}{\kappa},\qquad \rho_j=\frac{n_1^2}{n_j^2}\quad\text{(TM)}.
\end{equation}

\subsection{Displacement and delay}

Consider a packet that is narrow in $\beta$ and in $\omega$, and record its trace on the interface:
\begin{equation}
f(z,t)=\iint A(\beta,\omega)\,e^{i(\beta z-\omega t)}\,d\beta\,d\omega ,
\end{equation}
where $A$ is real and peaked at $(\beta_0,\omega_0)$, so the incident trace is centred at $z=0$, $t=0$. Reflection multiplies $A$ by $e^{i\phi_j}$. To first order about the peak,
\begin{equation}
\phi_j\simeq\phi_j^0+(\beta-\beta_0)\frac{\partial\phi_j}{\partial\beta}+(\omega-\omega_0)\frac{\partial\phi_j}{\partial\omega}.
\end{equation}
The exponent then contains $\beta(z+\partial_\beta\phi_j)-\omega(t-\partial_\omega\phi_j)$. Apart from a constant phase, the reflected trace is $f(z+\partial_\beta\phi_j,\;t-\partial_\omega\phi_j)$, whose centre lies at
\begin{equation}
z_j=-\left.\frac{\partial\phi_j}{\partial\beta}\right|_\omega,\qquad
\tau_j=\left.\frac{\partial\phi_j}{\partial\omega}\right|_\beta .
\label{eq:zt}
\end{equation}
The first is the Goos--H\"anchen displacement; the second is the delay that belongs to it.

For TE, $d\phi_j=-2(\kappa\,d\gamma_j-\gamma_j\,d\kappa)/(\kappa^2+\gamma_j^2)$. Inserting (\ref{eq:der}),
\begin{align}
z_j&=\frac{2}{\kappa^2+\gamma_j^2}\left(\frac{\kappa\beta}{\gamma_j}+\frac{\gamma_j\beta}{\kappa}\right)=\frac{2\beta}{\kappa\gamma_j}=\frac{2\tan\theta}{\gamma_j},\label{eq:zte}\\
\tau_j&=\frac{2\omega}{c^2(\kappa^2+\gamma_j^2)}\left(\frac{n_jN_j\kappa}{\gamma_j}+\frac{n_1N_1\gamma_j}{\kappa}\right)
=\frac{2\omega\,(n_1N_1\gamma_j^2+n_jN_j\kappa^2)}{c^2\kappa\gamma_j(\kappa^2+\gamma_j^2)}.\label{eq:tte}
\end{align}
The displacement is that of a ray reflected at a depth $1/\gamma_j$ inside the cladding, with its direction unchanged.

For TM at fixed $\omega$, the same differentiation gives
\begin{equation}
z_j=\frac{2\rho_j\beta(\kappa^2+\gamma_j^2)}{\kappa\gamma_j(\kappa^2+\rho_j^2\gamma_j^2)}\equiv\frac{2\beta}{\kappa\gamma_jq_j}.
\end{equation}
With $\rho_jk_j^2=k_1^2$, the two sums are $\kappa^2+\gamma_j^2=k_1^2(\rho_j-1)/\rho_j$ and $\kappa^2+\rho_j^2\gamma_j^2=(\rho_j-1)[(\rho_j+1)\beta^2-k_1^2]$. Hence
\begin{equation}
q_j=\frac{\kappa^2+\rho_j^2\gamma_j^2}{\rho_j(\kappa^2+\gamma_j^2)}=\frac{\beta^2}{k_1^2}+\frac{\beta^2}{k_j^2}-1 .
\end{equation}
The TM delay follows from (\ref{eq:zt}), with the frequency dependence of $\rho_j$ included. Its closed form is not needed below.

\subsection{The round trip}

Crossing the core multiplies each plane wave by $e^{i\kappa d}$, upward or downward. The argument that led to (\ref{eq:zt}) applies to this phase too. One crossing moves the trace by
\begin{equation}
-\frac{\partial(\kappa d)}{\partial\beta}=\frac{d\beta}{\kappa}=d\tan\theta,\qquad
\frac{\partial(\kappa d)}{\partial\omega}=\frac{d\,n_1N_1\omega}{c^2\kappa}=\frac{dN_1}{c\cos\theta},
\end{equation}
where the last step uses $\kappa=(n_1\omega/c)\cos\theta$. This is the ordinary ray: path $d/\cos\theta$ at speed $c/N_1$. Two crossings and two reflections give the distance $Z$ and the time $\mathcal T$,
\begin{equation}
Z=2d\tan\theta+z_2+z_3,\qquad \mathcal T=\frac{2dN_1}{c\cos\theta}+\tau_2+\tau_3 .
\end{equation}

A mode must reproduce itself after a round trip, so its total transverse phase is a multiple of $2\pi$:
\begin{equation}
F(\omega,\beta)\equiv2\kappa d+\phi_2+\phi_3=2\pi m,\qquad m=0,1,2,\dots
\label{eq:res}
\end{equation}
The partial derivatives of $F$ have just been found: $\partial F/\partial\beta=-Z$ and $\partial F/\partial\omega=\mathcal T$. Along one mode $m$ is fixed, so $dF=\mathcal T\,d\omega-Z\,d\beta=0$, and
\begin{equation}
\frac{d\omega}{d\beta}=\frac{Z}{\mathcal T},
\end{equation}
which is (\ref{eq:main}), for TE and TM alike. The phases that fix the mode are the phases that move the packet. Dropping $z_j$ or $\tau_j$ amounts to ignoring how $\phi_j$ varies with one of its two arguments.

\subsection{Indices without dispersion}

If the indices are constant, $\phi_j$ depends on $\beta$ and $\omega$ through $\beta/\omega$ alone. Then $\omega\,\partial_\omega\phi_j+\beta\,\partial_\beta\phi_j=0$, or
\begin{equation}
\tau_j=\frac{\beta}{\omega}\,z_j .
\label{eq:nodisp}
\end{equation}
The displacement is covered at the phase velocity $\omega/\beta=c/(n_1\sin\theta)$. The modal velocity is therefore an average, weighted by time, of the bare-ray speed $(c/n_1)\sin\theta$ and the larger speed $c/(n_1\sin\theta)$, and it lies between them.

The delay must be taken at fixed $\beta$. At fixed angle, $\beta$ grows with $\omega$ as $d\beta/d\omega=N_1\sin\theta/c$, and the phase derivative is
\begin{equation}
\left.\frac{d\phi_j}{d\omega}\right|_\theta=\tau_j-z_j\frac{N_1\sin\theta}{c}.
\end{equation}
Without dispersion this vanishes by (\ref{eq:nodisp}), although $\tau_j$ does not. It compares the delay with the time in which the trace of a front of fixed angle sweeps the distance $z_j$. Using it as the delay in (\ref{eq:main}), together with the displacement, would count that time as zero.

\section{Second derivation: the mode field}

This derivation uses neither packets nor reflection coefficients. It is given for TE, where the real mode profile $E(x)$ obeys
\begin{equation}
E''+WE=0,\qquad W(x)=\frac{n^2(x)\,\omega^2}{c^2}-\beta^2 ,
\end{equation}
with $E$ and $E'$ continuous and $E\to0$ far from the core.

\subsection{An integral for the group velocity}

Let a dot denote the derivative with respect to $\omega$ along the mode, at fixed $x$. Differentiating the mode equation once gives $\dot E''+W\dot E+\dot WE=0$. Multiply this by $E$, multiply the original equation by $\dot E$, and subtract. The terms in $W$ cancel:
\begin{equation}
\frac{d}{dx}\left(E\dot E'-\dot EE'\right)+\dot WE^2=0 .
\end{equation}
The interfaces do not move with $\omega$, so $\dot E$ and $\dot E'$ are continuous as well. Integration over all $x$ leaves no boundary term, and $\int\dot WE^2dx=0$. Since $\dot W=2\omega nN/c^2-2\beta\,d\beta/d\omega$,
\begin{equation}
\frac{d\omega}{d\beta}=\frac{c^2\beta}{\omega}\,\frac{\int E^2dx}{\int nN\,E^2dx}.
\label{eq:int}
\end{equation}

\subsection{Evaluating the integrals}

In the core $E=A\cos(\kappa x-\alpha)$, so $E^2+E'^2/\kappa^2=A^2$ everywhere in it. At interface $j$ the field is $E_j$, and matching to the decaying exponential gives $E'^2=\gamma_j^2E_j^2$. Thus
\begin{equation}
E_j^2=\frac{A^2\kappa^2}{\kappa^2+\gamma_j^2},\qquad
\int_{\text{cladding }j}E^2dx=\frac{E_j^2}{2\gamma_j}=\frac{A^2}{2}\,\frac{\kappa^2}{\gamma_j(\kappa^2+\gamma_j^2)}.
\end{equation}
For the core integral, two relations suffice:
\begin{equation}
\int_0^d(\kappa^2E^2+E'^2)\,dx=\kappa^2A^2d,\qquad
\int_0^d(E'^2-\kappa^2E^2)\,dx=\left[EE'\right]_0^d .
\end{equation}
The second holds because $(EE')'=E'^2+EE''$ and $E''=-\kappa^2E$. The field decays outward, so $E'=\gamma_2E$ at $x=0$ and $E'=-\gamma_3E$ at $x=d$; hence $[EE']_0^d=-\gamma_3E_3^2-\gamma_2E_2^2$. Subtracting the second relation from the first and dividing by $2\kappa^2$,
\begin{equation}
\int_0^dE^2dx=\frac{A^2d}{2}+\sum_j\frac{\gamma_jE_j^2}{2\kappa^2}
=\frac{A^2}{2}\left(d+\sum_j\frac{\gamma_j}{\kappa^2+\gamma_j^2}\right).
\end{equation}
Adding the claddings, and using $\gamma_j^2+\kappa^2$ to cancel the denominators, gives
\begin{align}
\int E^2dx&=\frac{A^2}{2}\left(d+\frac1{\gamma_2}+\frac1{\gamma_3}\right),\\
\int nNE^2dx&=\frac{A^2}{2}\left(n_1N_1d+\sum_j\frac{n_1N_1\gamma_j^2+n_jN_j\kappa^2}{\gamma_j(\kappa^2+\gamma_j^2)}\right).
\end{align}
Insert these in (\ref{eq:int}) and multiply numerator and denominator by $2/\kappa$. The numerator becomes
\begin{equation}
\frac{2\beta}{\kappa}\left(d+\frac1{\gamma_2}+\frac1{\gamma_3}\right)=2d\tan\theta+z_2+z_3,
\end{equation}
by (\ref{eq:zte}). The denominator, with its factor $\omega/c^2$, becomes
\begin{equation}
\frac{2\omega n_1N_1d}{c^2\kappa}+\sum_j\frac{2\omega(n_1N_1\gamma_j^2+n_jN_j\kappa^2)}{c^2\kappa\gamma_j(\kappa^2+\gamma_j^2)}
=\frac{2dN_1}{c\cos\theta}+\tau_2+\tau_3,
\end{equation}
by (\ref{eq:tte}). This is (\ref{eq:main}) again, term by term. The delay has two sources: the part with $n_jN_j$ comes from the field in the cladding, and the part with $n_1N_1$ from the interference pattern in the core, whose mean square differs from $A^2/2$.

\subsection{Two limits}

At fixed $\omega$ and $m$, let $d\to\infty$. Then $\kappa\to0$ and $\theta\to90^\circ$. From (\ref{eq:zte}) and (\ref{eq:tte}), $z_j/(2d\tan\theta)=1/(\gamma_jd)$, and the ratio of $\tau_j$ to the core time tends to the same value. Both corrections become negligible and the velocity tends to $c/N_1$.

Near cutoff, $\gamma_j\to0$ for the cladding of larger index. Its displacement and delay both diverge as $1/\gamma_j$, and their ratio controls the velocity:
\begin{equation}
\frac{z_j}{\tau_j}\to\frac{c^2\beta}{\omega n_jN_j}\to\frac{c}{N_j},
\end{equation}
since $\beta\to n_j\omega/c$. The mode then travels as light does in that cladding. A packet treatment here needs an ever narrower spectrum, because all its components must stay totally reflected.

\section{What each derivation assumes}

Both require lossless media, total reflection and flat, parallel interfaces. With absorption or leakage $|r_j|\neq1$, $\beta$ is complex for real $\omega$, and (\ref{eq:main}) no longer holds as it stands.

The packet derivation assumes a spectrum narrow enough for a linear expansion of the phases. It needs the reflection phases but not the field inside the claddings. The step from (\ref{eq:res}) to $Z/\mathcal T$ therefore also holds for other lossless reflectors whose phases depend smoothly on $\omega$ and $\beta$. It gives $z_j$ and $\tau_j$ their meaning as the motion of a centre.

The field derivation assumes no packet and makes no expansion; it yields the slope $d\omega/d\beta$ directly. As written it covers TE and layers of uniform index, although (\ref{eq:int}) also holds for a graded $n(x)$. It does not by itself say that any term is a displacement or a delay. That reading comes from the first derivation.

The zigzag need not be visible as a sequence of bounces. Since $\partial F/\partial\beta=-Z$, neighbouring modes at one frequency are spaced in $\beta$ by $2\pi$ divided by the mean of $Z$ over the interval between them. This is of order $2\pi/Z$ for either mode, although $Z$ differs by about a factor of two between the two lowest modes. At a fixed frequency, a beam whose trace is much shorter than $Z$ needs a spread in $\beta$ larger than this spacing, whereas one mode has a single $\beta$ at that frequency. A pulse in one mode can be shorter than $Z$, because its $\beta$ and $\omega$ vary together along the dispersion curve. For a single-mode packet, $z_j$ and $\tau_j$ are phase derivatives that accumulate along the path.

\section{A silicon carbide film on silica}

Take a film of cubic SiC with $d=350$ nm on silica, with air above, at a photon energy of 0.80 eV. Smooth dispersion models with rough typical parameters give $n_1=2.581$, $N_1=2.606$ for SiC and $n_2=1.443$, $N_2=1.461$ for silica. For TE$_0$ the phase condition gives an effective index $\beta c/\omega=2.214$ and $\theta=59.1^\circ$. Distance and time for a round trip are
\begin{align}
Z&=1168.7+490.3+416.9=2075.9\ \text{nm},\\
\mathcal T&=11.84+3.66+3.11=18.61\ \text{fs},
\end{align}
in the order core, silica, air. The velocity is $Z/\mathcal T=111.6$ nm/fs, a group index of 2.687. Nearly half of the distance comes from the two displacements. Dividing them by $2\tan\theta=1168.7/350=3.339$ gives the penetration depths $1/\gamma_2=147$ nm and $1/\gamma_3=125$ nm.

Relative to the full result, the bare ray (98.7 nm/fs) is 12\% too slow. The displacement without the delay gives 175.3 nm/fs, 57\% too fast; the delay without the displacement gives 62.8 nm/fs, 44\% too slow. One correction alone is here worse than none.

For TM$_0$, $\theta=46.3^\circ$, $Z=1206.5$ nm and $\mathcal T=11.78$ fs, so the velocity is 102.4 nm/fs and the group index 2.928. The bare ray gives 83.1 nm/fs, 19\% too slow. These digits belong to the index models used. Other reasonable dispersion models for SiC and silica move the TE$_0$ group index by about 0.01 and the TM$_0$ one by up to about 0.02.

Two tests bear on these values. Diagonalizing the wave equation on a 1 nm grid at neighbouring frequencies, without rays or reflection phases, gives group indices of 2.687 and 2.928. A Gaussian packet with relative amplitude widths of 0.2\% in $\beta$ and $\omega$, summed from plane waves, has its TE$_0$ centre moved by 490.3 nm and 3.66 fs on reflection at silica, as (\ref{eq:zt}) requires.

With the indices frozen at their 0.80 eV values, the TE$_0$ velocity is 112.6 nm/fs, between the bare-ray speed of 99.6 and the phase velocity of 135.4 nm/fs. With dispersion, the displacement at silica is covered at $490.3/3.658=134.0$ nm/fs, about 1\% below the phase velocity: in (\ref{eq:tte}) each $n^2$ has become $nN$, and in these models $N$ exceeds $n$ by about 1\% in both media. The SiC model has no infrared lattice term; including one raises the excess in SiC to about 1.7\%.

If the film is cut into a strip, the sidewalls missing from the slab model are the largest of the omissions estimated here. For a strip 800 nm wide with air at its sides, at the same film thickness and photon energy, an effective-index estimate gives a group index of 2.89, or 7.6\% above the slab. That estimate is itself approximate: a full vector solution of the two-dimensional cross-section gives 2.92, or 8.7\% above the slab. A film 5 nm thicker changes the TE$_0$ slab value by only 0.0015, because its group index is flattening towards a maximum in $d$ (for TM$_0$ the change is 0.012); heating the core by 60 K, at a rough $4\times10^{-5}$ per kelvin, changes it by 0.0027. A rough loss of 3 dB/cm removes $1.4\times10^{-4}$ of the power per round trip, and the intensity falls to less than $4\times10^{-13}$ of its initial value across 3000 nm of oxide, so treating the guide as lossless over one zigzag is sound. A Gaussian pulse whose intensity has a full width at half maximum of 1000 fs, initially unchirped, lengthens by about 0.01\% over 10 mm in the TE$_0$ mode of the slab. It is about 112 $\mu$m long there, some 54 zigzag periods. In the strip the group-velocity dispersion has the opposite sign, and the lengthening is about 0.02\%. The numerical output lists the remaining values.

\section*{Computed results}
\begin{verbatim}
photon energy: 0.80 eV
core thickness: 350 nm
SiC index: 2.5812
SiC group index: 2.6058
silica index: 1.4428
silica group index: 1.4605
TE0 effective index: 2.2144
TE0 angle from normal: 59.08 degrees
TE0 displacement at silica: 490.3 nm
TE0 displacement at air: 416.9 nm
TE0 delay at silica: 3.658 fs
TE0 delay at air: 3.107 fs
TE0 core path along guide: 1168.7 nm
TE0 core time: 11.841 fs
TE0 round-trip distance: 2075.9 nm
TE0 round-trip time: 18.605 fs
TE0 speed, no corrections: 98.70 nm/fs
TE0 speed, displacement only: 175.31 nm/fs
TE0 speed, delay only: 62.81 nm/fs
TE0 speed, both corrections: 111.57 nm/fs
TE0 group index, both corrections: 2.6870
TE0 group index, grid diagonalization: 2.6870
TM0 effective index: 1.8650
TM0 angle from normal: 46.26 degrees
TM0 displacement at silica: 365.8 nm
TM0 displacement at air: 109.2 nm
TM0 delay at silica: 2.303 fs
TM0 delay at air: 0.679 fs
TM0 core path along guide: 731.6 nm
TM0 core time: 8.801 fs
TM0 round-trip distance: 1206.5 nm
TM0 round-trip time: 11.783 fs
TM0 speed, no corrections: 83.12 nm/fs
TM0 speed, displacement only: 137.09 nm/fs
TM0 speed, delay only: 62.08 nm/fs
TM0 speed, both corrections: 102.39 nm/fs
TM0 group index, both corrections: 2.9280
TM0 group index, grid diagonalization: 2.9280
TE0 group index from field integral: 2.6870
TE0 packet displacement at silica: 490.3 nm
TE0 packet delay at silica: 3.658 fs
TE0 packet round-trip speed: 111.57 nm/fs
TE0 frozen-index phase velocity: 135.38 nm/fs
TE0 frozen-index group velocity: 112.63 nm/fs
TE0 frozen-index bare-ray speed: 99.64 nm/fs
800 nm strip: effective index 2.021, group index 2.890, change 7.6 %
group-index change for 5 nm more thickness: 0.00150
group-index change for 60 K at 4e-05 /K: 0.00269
power lost per round trip at 3 dB/cm: 1.43e-04
intensity factor across 3000 nm oxide: TE0 1.8e-18, TM0 3.3e-13
TE0 group-velocity dispersion: 505 fs^2/mm
spreading factor of a 1000 fs pulse over 10 mm: 1.0001
length of that pulse in the guide: 111573 nm
\end{verbatim}
